# Why small-particle infrared peaks are not TO frequencies: a program that tests the result

```python
# Result under test: a small ellipsoid of a cubic polar crystal in a host
# absorbs where eps(w) = -eps_h (1-L)/L, i.e. at
#   w_L^2 = w_TO^2 + L F / A,  A = eps_h (1-L) + L eps_inf,
#   F = 4 pi Z^2 / (mu Omega),
# which lies between the TO (L=0) and LO (L=1) frequencies.
# Z: Born charge, mu: reduced mass, Omega: cell volume, L: depolarization
# factor, eps_h: host permittivity, eps_inf: electronic permittivity.
# Hartree atomic units inside; frequencies are printed in cm^-1.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.signal import find_peaks
from scipy.special import spherical_jn, spherical_yn

CM = const.physical_constants["hartree-inverse meter relationship"][0] / 100
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
LIGHT = 1 / const.fine_structure

born, mass, volume, spring = 2.0, 18000.0, 125.0, 0.06
eps_inf, gamma, host = 3.0, 4e-5, 2.25
F = 4 * np.pi * born**2 / (mass * volume)
w_to = np.sqrt(spring / mass)


def eps(w, damping=gamma):
    return eps_inf + F / (w_to**2 - w**2 - 1j * damping * w)


def shape_frequency(L, eps_h):
    A = eps_h * (1 - L) + L * eps_inf
    return np.sqrt(w_to**2 + L * F / A)


def response(w, L, eps_h):
    e = eps(w)
    return (e - eps_h) / (eps_h + L * (e - eps_h))


def axial_factor(t):
    """Depolarization factor along the symmetry axis; t = axis ratio c/a."""
    if abs(t - 1) < 1e-12:
        return 1 / 3
    if t > 1:
        e = np.sqrt(1 - 1 / t**2)
        return (1 - e**2) / e**2 * (np.arctanh(e) / e - 1)
    q = np.sqrt(1 / t**2 - 1)
    return (1 + q**2) / q**2 * (1 - np.arctan(q) / q)


def find_maximum(f, low, high):
    grid = np.linspace(low, high, 4001)
    i = int(np.argmax(f(grid)))
    assert 0 < i < len(grid) - 1
    fit = minimize_scalar(lambda x: -f(np.array([x]))[0],
                          bounds=(grid[i - 1], grid[i + 1]),
                          method="bounded", options={"xatol": 1e-11})
    return fit.x


w_lo = shape_frequency(1.0, host)
low, high = 0.7 * w_to, 1.2 * w_lo

# Coulomb field of the surface charge P.n of a uniformly polarized spheroid
nodes, weights = np.polynomial.legendre.leggauss(200)
phi = np.arange(400) * 2 * np.pi / 400
mu_g, phi_g = np.meshgrid(nodes, phi, indexing="ij")
sin_g = np.sqrt(1 - mu_g**2)
unit = np.array([sin_g * np.cos(phi_g), sin_g * np.sin(phi_g), mu_g])
solid = weights[:, None] * (2 * np.pi / 400)
field_error = 0.0
for t in (3.0, 1.0, 1 / 3):
    semi = np.array([1.0, 1.0, t])
    surface = unit * semi[:, None, None]
    Lz = axial_factor(t)
    for axis, L in ((2, Lz), (0, (1 - Lz) / 2)):
        charge = np.prod(semi) * unit[axis] / semi[axis] * solid
        for point in (np.zeros(3), np.array([0.2, 0.1, 0.1 * t])):
            d = point[:, None, None] - surface
            r3 = np.sum(d**2, axis=0)**1.5
            field = np.sum(charge * d / r3, axis=(1, 2))
            expected = np.zeros(3)
            expected[axis] = -4 * np.pi * L
            field_error = max(field_error, np.max(abs(field - expected)))
assert field_error < 1e-8

# Absorption maximum and area from eps(w), against the closed formulas
peak_error = area_error = 0.0
for eps_h in (1.0, host):
    for L in (0.0, 0.1, 1 / 3, 0.6, 1.0):
        w_peak = find_maximum(lambda w: w * response(w, L, eps_h).imag,
                              low, high)
        w_L = shape_frequency(L, eps_h)
        peak_error = max(peak_error, abs(w_peak - w_L) * CM)

        def integrand(x):
            return x * response(x * w_to, L, eps_h).imag
        area = quad(integrand, 0, 5, points=[w_L / w_to], limit=400)[0]
        area = w_to**2 * (area + quad(integrand, 5, np.inf)[0])
        A = eps_h * (1 - L) + L * eps_inf
        area_error = max(area_error,
                         abs(area / (np.pi * eps_h * F / (2 * A**2)) - 1))
        if 0 < L < 1:
            assert w_to < w_peak < w_lo
            assert abs(eps(w_L, 0.0).real + eps_h * (1 - L) / L) < 1e-9
assert peak_error < 1e-3
assert area_error < 1e-5

# Two polar modes: eigenvalues against roots of the permittivity condition
to_sq = np.array([1.0, 2.5])
z = np.array([1.1, 1.6])   # mode charges including sqrt(4 pi / Omega)


def eps_two(s):
    return eps_inf + np.sum(z**2 / (to_sq - s))


brackets = [(1 + 1e-9, 2.5 - 1e-9), (2.5 + 1e-9, 50.0)]
lo_sq = [brentq(eps_two, *b) for b in brackets]
for L in (0.05, 1 / 3, 0.8):
    A = host * (1 - L) + L * eps_inf
    eigen = np.linalg.eigvalsh(np.diag(to_sq) + L / A * np.outer(z, z))
    for j in range(2):
        root = brentq(lambda s: eps_two(s) + host * (1 - L) / L,
                      brackets[j][0], lo_sq[j])
        assert abs(root - eigen[j]) < 1e-8
        assert to_sq[j] < eigen[j] < lo_sq[j]


# Full electrodynamics of a sphere (Mie series)
def mie_absorption(w, radius, eps_h):
    """Absorption cross-section divided by pi radius^2."""
    w = np.atleast_1d(w)
    n = np.arange(1, 7)[:, None]
    x = np.sqrt(eps_h) * w * radius / LIGHT
    m = np.sqrt(eps(w) / eps_h)
    y = m * x
    jx, jy = spherical_jn(n, x), spherical_jn(n, y)
    hx = jx + 1j * spherical_yn(n, x)
    djx = spherical_jn(n, x, derivative=True)
    dhx = djx + 1j * spherical_yn(n, x, derivative=True)
    djy = spherical_jn(n, y, derivative=True)
    px, py, xi = x * jx, y * jy, x * hx
    dpx, dpy, dxi = jx + x * djx, jy + y * djy, hx + x * dhx
    a = (m * py * dpx - px * dpy) / (m * py * dxi - xi * dpy)
    b = (py * dpx - m * px * dpy) / (py * dxi - m * xi * dpy)
    total = (a + b).real - abs(a)**2 - abs(b)**2
    return 2 / x**2 * np.sum((2 * n + 1) * total, axis=0)


w_sphere = shape_frequency(1 / 3, host)
mie_peaks = {}
for radius_nm in (20, 500):
    radius = radius_nm / BOHR_NM
    mie_peaks[radius_nm] = find_maximum(
        lambda w: mie_absorption(w, radius, host), low, high)
assert abs(mie_peaks[20] - w_sphere) * CM < 0.05
assert (mie_peaks[20] - mie_peaks[500]) * CM > 1.0
radius = 20 / BOHR_NM
q_mie = mie_absorption(w_sphere, radius, host)[0]
q_static = (4 / 3 * radius * np.sqrt(host) * w_sphere / LIGHT
            * response(w_sphere, 1 / 3, host).imag)
assert abs(q_mie / q_static - 1) < 5e-3

# Dipole sum for spheres on a simple cubic lattice, transverse polarization;
# discs of lattice points plus the continuum tail outside each disc
cut = 150
ix, iy = np.meshgrid(np.arange(-cut, cut + 1), np.arange(-cut, cut + 1))
rho2 = (ix**2 + iy**2).astype(float)
lattice_sum = 0.0
for h in range(-5, 6):
    keep = (rho2 <= cut**2) & (rho2 + h**2 > 0)
    r2 = rho2[keep] + h**2
    lattice_sum += np.sum((3 * ix[keep]**2 - r2) / r2**2.5)
    lattice_sum += np.pi * cut**2 / (cut**2 + h**2)**1.5
assert abs(lattice_sum - 4 * np.pi / 3) < 1e-3
filling = 0.2


def lattice_condition(w):
    e = eps(w, 0.0).real
    return (e + 2 * host) / (e - host) - 3 * filling / (4 * np.pi) * lattice_sum


w_lattice = brentq(lattice_condition, w_to * (1 + 1e-6), w_lo)
w_filled = shape_frequency((1 - filling) / 3, host)
assert abs(w_lattice - w_filled) * CM < 0.05
assert w_to < w_filled < w_sphere

# Randomly oriented 3:1 prolate grains
L_long = axial_factor(3.0)
L_short = (1 - L_long) / 2
grid = np.linspace(low, high, 40001)


def powder(w):
    return w * (response(w, L_long, host)
                + 2 * response(w, L_short, host)).imag / 3


spectrum = powder(grid)
maxima = find_peaks(spectrum)[0]
assert len(maxima) == 2
for i, L in zip(maxima, (L_long, L_short)):
    assert abs(grid[i] - shape_frequency(L, host)) * CM < 0.1

print(f"Born charge Z = {born:.1f} e")
print(f"reduced mass = {mass:.0f} electron masses")
print(f"cell volume = {volume:.0f} bohr^3")
print(f"force constant K = {spring:.3f} hartree/bohr^2")
print(f"eps_inf = {eps_inf:.2f}, filled host eps_h = {host:.2f}")
print(f"damping gamma = {gamma:.1e} hartree = {gamma*CM:.2f} cm^-1")
print(f"F = {F:.4e} hartree^2")
print(f"static permittivity = {eps(0.0).real:.3f}")
print(f"TO = {w_to:.4e} hartree = {w_to*CM:.1f} cm^-1")
print(f"LO = {w_lo:.4e} hartree = {w_lo*CM:.1f} cm^-1")
print("shape and field axis: L; peak in vacuum; peak in host (cm^-1)")
L_disc = axial_factor(1 / 3)
for name, L in (("prolate 3:1, long axis", L_long),
                ("oblate 1:3, in plane", (1 - L_disc) / 2),
                ("sphere", 1 / 3),
                ("prolate 3:1, short axis", L_short),
                ("oblate 1:3, symmetry axis", L_disc)):
    print(f"  {name}: {L:.4f}; {shape_frequency(L, 1.0)*CM:.1f}; "
          f"{shape_frequency(L, host)*CM:.1f}")
for label, eps_h in (("vacuum", 1.0), ("host", host)):
    ws = shape_frequency(1 / 3, eps_h)
    A = (2 * eps_h + eps_inf) / 3
    print(f"sphere in {label}: A = {A:.4f}, eps at peak = "
          f"{eps(ws, 0.0).real:.3f}")
    print(f"  shift from TO = {(ws-w_to)*CM:.1f} cm^-1")
    print(f"  K if peak is called TO = {mass*ws**2:.4f} hartree/bohr^2")
    print(f"  error in K = {100*(ws**2/w_to**2-1):.1f} percent")
    print(f"  area factor eps_h/A^2 = {eps_h/A**2:.4f}")
print("powder of prolate grains in host, peaks (cm^-1): "
      + ", ".join(f"{grid[i]*CM:.1f}" for i in maxima))
ratio = powder(w_to) / spectrum.max()
print(f"powder absorption at TO / highest peak = {ratio:.4f}")
print(f"sphere lattice, filling {filling:.2f}: L_eff = {(1-filling)/3:.4f}")
print(f"  peak from formula = {w_filled*CM:.1f} cm^-1")
print(f"  peak from dipole sum = {w_lattice*CM:.1f} cm^-1")
print(f"dipole sum = {lattice_sum:.5f}, 4 pi/3 = {4*np.pi/3:.5f}")
for radius_nm, w in mie_peaks.items():
    print(f"Mie peak in host, radius {radius_nm} nm = {w*CM:.2f} cm^-1")
print(f"Mie / small-particle cross-section, 20 nm = {q_mie/q_static:.5f}")
print(f"largest field error in ellipsoid test = {field_error:.1e} (P = 1)")
print(f"largest peak-position error = {peak_error:.1e} cm^-1")
print(f"largest relative area error = {area_error:.1e}")
print("two-mode test, squared TO: "
      + ", ".join(f"{s:.3f}" for s in to_sq) + " (model units)")
print("two-mode test, squared LO: "
      + ", ".join(f"{s:.3f}" for s in lo_sq) + " (model units)")
A = (2 * host + eps_inf) / 3
eigen = np.linalg.eigvalsh(np.diag(to_sq) + np.outer(z, z) / (3 * A))
print("two-mode test, squared sphere peaks: "
      + ", ".join(f"{s:.3f}" for s in eigen) + " (model units)")
print("all tests passed")
```

Output:

```
Born charge Z = 2.0 e
reduced mass = 18000 electron masses
cell volume = 125 bohr^3
force constant K = 0.060 hartree/bohr^2
eps_inf = 3.00, filled host eps_h = 2.25
damping gamma = 4.0e-05 hartree = 8.78 cm^-1
F = 2.2340e-05 hartree^2
static permittivity = 9.702
TO = 1.8257e-03 hartree = 400.7 cm^-1
LO = 3.2833e-03 hartree = 720.6 cm^-1
shape and field axis: L; peak in vacuum; peak in host (cm^-1)
  prolate 3:1, long axis: 0.1087; 506.6; 459.1
  oblate 1:3, in plane: 0.1823; 551.7; 492.7
  sphere: 0.3333; 613.0; 551.4
  prolate 3:1, short axis: 0.4456; 643.5; 588.3
  oblate 1:3, symmetry axis: 0.6354; 679.5; 641.4
sphere in vacuum: A = 1.6667, eps at peak = -2.000
  shift from TO = 212.3 cm^-1
  K if peak is called TO = 0.1404 hartree/bohr^2
  error in K = 134.0 percent
  area factor eps_h/A^2 = 0.3600
sphere in host: A = 2.5000, eps at peak = -4.500
  shift from TO = 150.7 cm^-1
  K if peak is called TO = 0.1136 hartree/bohr^2
  error in K = 89.4 percent
  area factor eps_h/A^2 = 0.3600
powder of prolate grains in host, peaks (cm^-1): 459.1, 588.3
powder absorption at TO / highest peak = 0.0034
sphere lattice, filling 0.20: L_eff = 0.2667
  peak from formula = 527.0 cm^-1
  peak from dipole sum = 527.0 cm^-1
dipole sum = 4.18878, 4 pi/3 = 4.18879
Mie peak in host, radius 20 nm = 551.39 cm^-1
Mie peak in host, radius 500 nm = 545.31 cm^-1
Mie / small-particle cross-section, 20 nm = 0.99995
largest field error in ellipsoid test = 6.1e-13 (P = 1)
largest peak-position error = 3.7e-06 cm^-1
largest relative area error = 8.0e-15
two-mode test, squared TO: 1.000, 2.500 (model units)
two-mode test, squared LO: 1.240, 3.516 (model units)
two-mode test, squared sphere peaks: 1.129, 2.873 (model units)
all tests passed
```
